# The Kinchin–Pease displacement count from equal-mass hard-sphere collisions: a program that tests the result

```python
# Result under test: the Kinchin-Pease mean number of displaced atoms,
#   nu(T) = T / (2 Td)  for T >= 2 Td,
# T  = energy of the moving atom that starts the cascade,
# Td = displacement threshold; nu includes the starting atom.
# Equal-mass hard spheres; nu = 1 for Td <= T < 2 Td and 0 below Td.
# Inside the functions energies are in units of Td.
import numpy as np
from scipy import constants as const
from scipy.integrate import cumulative_trapezoid

rng = np.random.default_rng(12345)

# ---------- energy transfer from vector mechanics of a hard-sphere hit ----------
side = (np.arange(1000) + 0.5) / 500 - 1
bx, by = np.meshgrid(side, side)
inside = bx**2 + by**2 < 1
bx, by = bx[inside], by[inside]
normal = np.stack([-bx, -by, np.sqrt(1 - bx**2 - by**2)])
v_in = np.array([0.0, 0.0, 1.0])[:, None]
v_struck = np.sum(v_in * normal, axis=0) * normal
v_left = v_in - v_struck
share = np.sum(v_struck**2, axis=0)
assert np.allclose(share + np.sum(v_left**2, axis=0), 1.0)
levels = np.linspace(0.1, 0.9, 9)
cdf = np.array([np.mean(share < level) for level in levels])
cdf_error = np.max(np.abs(cdf - levels))
assert cdf_error < 2e-3  # finite grid over the disc

# ---------- march the integral equation x nu = 2 [1 + int_2^x nu] ----------
h = 0.001
x_grid = 2 + h * np.arange(18001)
nu_march = np.ones_like(x_grid)
area = 0.0
for i in range(1, len(x_grid)):
    nu_march[i] = (2 * (1 + area) + h * nu_march[i - 1]) / (x_grid[i] - h)
    area += 0.5 * h * (nu_march[i] + nu_march[i - 1])
march_error = np.max(np.abs(nu_march - x_grid / 2))
assert march_error < 1e-7


# ---------- random cascades ----------
def uniform_transfer(energy):
    return energy * rng.random(energy.size)


def soft_transfer(cutoff):
    # transfer density proportional to 1/transfer between cutoff and energy
    return lambda energy: cutoff * (energy / cutoff) ** rng.random(energy.size)


def cascades(start, number, transfer):
    """Displaced atoms per cascade, and all final energies below 2 Td."""
    energy = np.full(number, float(start))
    owner = np.arange(number)
    displaced = np.zeros(number)
    finals = []
    while energy.size:
        done = energy < 2
        finals.append(energy[done])
        displaced += np.bincount(owner[done & (energy >= 1)], minlength=number)
        energy, owner = energy[~done], owner[~done]
        given = transfer(energy)
        energy = np.concatenate([energy - given, given])
        owner = np.concatenate([owner, owner])
    return displaced, np.concatenate(finals)


def barrier_cascades(start, number):
    """Struck atoms pay Td to leave; a projectile left below Td is captured
    by the site it has just emptied."""
    energy = np.full(number, float(start))
    owner = np.arange(number)
    displaced = np.zeros(number)
    while energy.size:
        done = energy < 2
        displaced += np.bincount(owner[done], minlength=number)
        energy, owner = energy[~done], owner[~done]
        given = uniform_transfer(energy)
        kept = energy - given
        free, leaves = kept >= 1, given >= 1
        energy = np.concatenate([kept[free], given[leaves] - 1])
        owner = np.concatenate([owner[free], owner[leaves]])
    return displaced


def mean_and_error(sample):
    return sample.mean(), sample.std(ddof=1) / np.sqrt(sample.size)


table = []
for start in (2.5, 5.0, 20.0):
    mean, err = mean_and_error(cascades(start, 40000, uniform_transfer)[0])
    assert abs(mean - start / 2) < 5 * err
    table.append((start, mean, err, start / 2))

# ---------- worked example: silicon self-ion in silicon ----------
T_eV, Td_eV = 5000.0, 15.0
dose_cm2, layer_nm, density_cm3 = 1e14, 15.0, 5.0e22
Z, A = 14, 28.085
x = T_eV / Td_eV
nu_kp = T_eV / (2 * Td_eV)
counts, finals = cascades(x, 4000, uniform_transfer)
nu_mc, nu_mc_err = mean_and_error(counts)
assert abs(nu_mc - nu_kp) < 5 * nu_mc_err
bins = np.histogram(finals, bins=8, range=(0, 2))[0] / finals.size
assert np.max(np.abs(bins - 1 / 8)) < 0.002  # sampling noise
energy_share = finals[finals >= 1].sum() / finals.sum()
assert abs(energy_share - 0.75) < 0.002  # sampling noise
finals_per_cascade = finals.size / counts.size
assert abs(finals_per_cascade / x - 1) < 0.005  # sampling noise
vacancies = nu_kp - 1
areal_atoms = density_cm3 * layer_nm * 1e-7
dpa = vacancies * dose_cm2 / areal_atoms

# ---------- neglected: electronic loss (Lindhard partition, Robinson fit) ----------
bohr = const.physical_constants["Bohr radius"][0]
coulomb_eVm = const.e / (4 * np.pi * const.epsilon_0)
screening = (9 * np.pi**2 / 128) ** (1 / 3) * bohr / (np.sqrt(2) * Z ** (1 / 3))
reduced = T_eV * screening / (2 * Z**2 * coulomb_eVm)
k_el = 0.1337 * Z ** (1 / 6) * np.sqrt(Z / A)
g = 3.4008 * reduced ** (1 / 6) + 0.40244 * reduced**0.75 + reduced
damage_eV = T_eV / (1 + k_el * g)
nu_nrt = 0.8 * damage_eV / (2 * Td_eV)
dpa_nrt = (nu_nrt - 1) * dose_cm2 / areal_atoms

# ---------- neglected: Td paid on leaving a site; x n'(x) = n(x - 1) ----------
steps = 200
last = int(np.ceil(x)) + 1
grid = np.arange(last * steps + 1) / steps
n_bar = np.ones_like(grid)
for k in range(2, last):
    part = slice(k * steps, (k + 1) * steps + 1)
    slope = n_bar[(k - 1) * steps:k * steps + 1] / grid[part]
    n_bar[part] = n_bar[k * steps] + cumulative_trapezoid(slope, grid[part], initial=0)
bar_mc, bar_err = mean_and_error(barrier_cascades(20.0, 20000))
bar_20 = np.interp(20.0, grid, n_bar)
assert abs(bar_mc - bar_20) < 5 * bar_err
nu_barrier = np.interp(x, grid, n_bar)

# ---------- neglected: softer scattering law, with cutoff convergence ----------
soft_coarse = cascades(x, 1000, soft_transfer(0.02))[0].mean()
soft_fine = cascades(x, 1000, soft_transfer(0.005))[0].mean()
soft_shift = soft_fine - soft_coarse
assert abs(soft_shift) < 0.01 * soft_fine

# ---------- neglected: temperature and defect motion ----------
temperature_K, barrier_eV, attempt_Hz, hop_nm = 300.0, 0.4, 1e13, 0.235
kT_eV = const.k * temperature_K / const.e
volume_nm3 = np.pi / 6 * layer_nm**3
spacing_nm = (volume_nm3 / vacancies) ** (1 / 3)
hop_rate = attempt_Hz * np.exp(-barrier_eV / kT_eV)
crossing_s = (spacing_nm / hop_nm) ** 2 / hop_rate

print(f"Hard-sphere transfer: max deviation from uniform CDF {cdf_error:.1e}")
print(f"Integral equation: max deviation from T/(2Td) {march_error:.1e}")
for start, mean, err, law in table:
    print(f"T/Td = {start:4.1f}: cascades {mean:.4f} +- {err:.4f}, law {law:.4f}")
print(f"Ion energy T = {T_eV:.0f} eV")
print(f"Threshold Td (rough) = {Td_eV:.0f} eV")
print(f"T/Td = {x:.1f}")
print(f"Kinchin-Pease count nu = {nu_kp:.1f}")
print(f"Random cascades: mean = {nu_mc:.2f} +- {nu_mc_err:.2f}")
print(f"Standard deviation between cascades = {counts.std(ddof=1):.1f}")
print(f"Final atoms per cascade, all below 2Td = {finals_per_cascade:.1f}")
print(f"Final spectrum, 8 bins: min {bins.min():.4f}, max {bins.max():.4f}")
print(f"Energy share held by displaced atoms = {energy_share:.4f}")
print(f"Net vacancies per ion = {vacancies:.1f}")
print(f"Dose = {dose_cm2:.1e} cm^-2")
print(f"Layer thickness (rough) = {layer_nm:.0f} nm")
print(f"Atomic density (rough) = {density_cm3:.1e} cm^-3")
print(f"Atoms in layer = {areal_atoms:.2e} cm^-2")
print(f"Displacements per atom, Kinchin-Pease = {dpa:.3f}")
print(f"Lindhard reduced energy = {reduced:.4f}")
print(f"Lindhard k = {k_el:.4f}, g = {g:.3f}")
print(f"Damage energy = {damage_eV:.0f} eV")
print(f"Electronic loss = {100 * (1 - damage_eV / T_eV):.1f} %")
print(f"Norgett-Robinson-Torrens count = {nu_nrt:.1f}")
print(f"Displacements per atom, NRT = {dpa_nrt:.3f}")
print(f"Td paid, T/Td = 20: equation {bar_20:.3f}, cascades {bar_mc:.3f} +- {bar_err:.3f}")
print(f"Count with Td paid on leaving = {nu_barrier:.1f}")
print(f"Its ratio to Kinchin-Pease = {nu_barrier / nu_kp:.3f}")
print(f"Count with 1/transfer scattering = {soft_fine:.1f}")
print(f"Its ratio to Kinchin-Pease = {soft_fine / nu_kp:.3f}")
print(f"Shift, cutoff 0.02 Td to 0.005 Td = {soft_shift:.2f}")
for Td_side in (10.0, 30.0):
    print(f"Count if Td = {Td_side:.0f} eV: {T_eV / (2 * Td_side):.1f}")
print(f"Temperature = {temperature_K:.0f} K, kT = {kT_eV:.4f} eV")
print(f"kT/Td = {kT_eV / Td_eV:.1e}")
print(f"Vacancy spacing in a {layer_nm:.0f} nm sphere = {spacing_nm:.2f} nm")
print(f"Migration barrier (rough) = {barrier_eV:.1f} eV")
print(f"Attempt rate (rough) = {attempt_Hz:.0e} s^-1, hop = {hop_nm:.3f} nm")
print(f"Vacancy hop rate = {hop_rate:.1e} s^-1")
print(f"Time to cross the spacing = {crossing_s:.1e} s")
print("OK")
```

Running it gives:

```
Hard-sphere transfer: max deviation from uniform CDF 1.3e-04
Integral equation: max deviation from T/(2Td) 1.6e-14
T/Td =  2.5: cascades 1.2528 +- 0.0022, law 1.2500
T/Td =  5.0: cascades 2.4975 +- 0.0031, law 2.5000
T/Td = 20.0: cascades 10.0002 +- 0.0061, law 10.0000
Ion energy T = 5000 eV
Threshold Td (rough) = 15 eV
T/Td = 333.3
Kinchin-Pease count nu = 166.7
Random cascades: mean = 166.41 +- 0.08
Standard deviation between cascades = 5.1
Final atoms per cascade, all below 2Td = 333.8
Final spectrum, 8 bins: min 0.1238, max 0.1261
Energy share held by displaced atoms = 0.7492
Net vacancies per ion = 165.7
Dose = 1.0e+14 cm^-2
Layer thickness (rough) = 15 nm
Atomic density (rough) = 5.0e+22 cm^-3
Atoms in layer = 7.50e+16 cm^-2
Displacements per atom, Kinchin-Pease = 0.221
Lindhard reduced energy = 0.1218
Lindhard k = 0.1465, g = 2.599
Damage energy = 3621 eV
Electronic loss = 27.6 %
Norgett-Robinson-Torrens count = 96.6
Displacements per atom, NRT = 0.127
Td paid, T/Td = 20: equation 7.361, cascades 7.364 +- 0.008
Count with Td paid on leaving = 117.2
Its ratio to Kinchin-Pease = 0.703
Count with 1/transfer scattering = 140.6
Its ratio to Kinchin-Pease = 0.843
Shift, cutoff 0.02 Td to 0.005 Td = -0.97
Count if Td = 10 eV: 250.0
Count if Td = 30 eV: 83.3
Temperature = 300 K, kT = 0.0259 eV
kT/Td = 1.7e-03
Vacancy spacing in a 15 nm sphere = 2.20 nm
Migration barrier (rough) = 0.4 eV
Attempt rate (rough) = 1e+13 s^-1, hop = 0.235 nm
Vacancy hop rate = 1.9e+06 s^-1
Time to cross the spacing = 4.6e-05 s
OK
```
